# Finite Shift from the Singular Direct Element of the Bethe–Salpeter Equation: a numerical check

```python
"""Singular direct element of the Bethe-Salpeter equation on a k mesh.

Result under test: the band-diagonal direct element varies as q^-2, but its
average over the mesh cell is, at leading order for large N_k, a finite shift
    Delta = gamma * kappa / (pi * eps) * (N_k * Omega)**(-1/3),
kappa = e^2/(4 pi eps0), eps = dielectric constant, N_k = number of k points,
Omega = crystal cell volume, gamma = integral of 1/q^2 over the mesh cell
scaled to unit volume. The shift enters the Hamiltonian as -Delta.
zeta = regularized (integral minus punctured lattice sum) of 1/q^2 at unit
cell volume: the constant that removes the whole N_k^(-1/3) error for an
exciton that fits well inside the volume N_k*Omega. For a larger exciton the
shift, with gamma or zeta, can overshoot and leave a larger error than a
singular element set to zero.
Energies in eV, lengths in angstrom.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh
from scipy.special import ive

pi = np.pi
kappa = const.e / (4 * pi * const.epsilon_0) * 1e10
hbar2_over_me = const.hbar**2 / const.m_e / const.e * 1e20


# ---------- small-q behaviour of Bloch overlaps (plane-wave crystal) ----------
def bloch_states(k):
    m = np.arange(-8, 9)
    h = np.diag((k + m) ** 2) + 0.1 * (np.eye(17, k=1) + np.eye(17, k=-1))
    return np.linalg.eigh(h)[1]


def overlaps(q, k=0.2):
    """Return <v|v>, <c|c> and <c2|c> between k and k+q, smooth gauge."""
    u, w = bloch_states(k), bloch_states(k + q)
    w = w * np.sign(np.sum(u * w, axis=0))
    return u[:, 0] @ w[:, 0], u[:, 1] @ w[:, 1], u[:, 2] @ w[:, 1]


def diagonal_head(q):
    vv, cc, _ = overlaps(q)
    return vv * cc / q**2


def odd_even(q):
    plus, minus = overlaps(q)[2], overlaps(-q)[2]
    return (plus - minus) / 2, (plus + minus) / 2


slope_head = np.log2(diagonal_head(0.01) / diagonal_head(0.005))
odd1, even1 = odd_even(0.005)
odd2, even2 = odd_even(0.01)
slope_interband = np.log2(abs(odd2 / odd1))
assert abs(slope_head + 2) < 0.01
assert abs(slope_interband - 1) < 0.01
assert abs(even1 / odd1) < 0.1


# ---------- shape constants of the mesh cell ----------
def triangle(h, d, angle):
    """Flux of q/q^2 through a right triangle of a face at distance h."""
    f = lambda p: np.log(1 + (d / (h * np.cos(p))) ** 2)
    return 0.5 * h * quad(f, 0, angle, epsabs=1e-12)[0]


def parallelepiped(basis):
    """Face integrals for the cell spanned by the rows of basis."""
    x, w = np.polynomial.legendre.leggauss(40)
    x, w = x / 2, w / 2
    total = 0.0
    for i in range(3):
        bi, bj, bk = basis[i], basis[(i + 1) % 3], basis[(i + 2) % 3]
        p = bi / 2 + x[:, None, None] * bj + x[None, :, None] * bk
        total += np.sum(w[:, None] * w[None, :] / np.sum(p**2, axis=2))
    return total * abs(np.linalg.det(basis))


def volume_average(basis, fold):
    """Average of 1/q^2 over the cell from its definition, extrapolated.
    fold=True measures each q from its nearest lattice point."""
    values = []
    for m in (48, 96):
        f = (np.arange(m) + 0.5) / m - 0.5
        grid = np.stack(np.meshgrid(f, f, f, indexing="ij"), -1)
        q = grid.reshape(-1, 3) @ basis
        q2 = np.sum(q**2, axis=1)
        if fold:
            base = q2.copy()
            for c in itertools.product((-1, 0, 1), repeat=3):
                g = np.array(c) @ basis
                q2 = np.minimum(q2, base - 2 * (q @ g) + g @ g)
        values.append(np.mean(1 / q2))
    return 2 * values[1] - values[0]


cubic = np.eye(3)
bcc = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / 2 * 2 ** (1 / 3)
assert abs(abs(np.linalg.det(bcc)) - 1) < 1e-12

gamma_sphere = (48 * pi**2) ** (1 / 3)
gamma_cube = 48 * triangle(0.5, 0.5, pi / 4)
edge = (8 * np.sqrt(2)) ** (-1 / 3)
gamma_octa = (48 * triangle(np.sqrt(2) * edge, edge / 2, pi / 4)
              + 96 * triangle(np.sqrt(1.5) * edge,
                              np.sqrt(3) / 2 * edge, pi / 6))
gamma_para = parallelepiped(bcc)
check_cube = volume_average(cubic, False)
check_octa = volume_average(bcc, True)
check_para = volume_average(bcc, False)
# tolerance: second-order midpoint error of the extrapolated volume grids
for formula, direct in ((gamma_cube, check_cube), (gamma_octa, check_octa),
                        (gamma_para, check_para)):
    assert abs(formula / direct - 1) < 5e-4
    assert formula < gamma_sphere

# sphere: volume average by counting points inside a ball of unit volume
radius = (3 / (4 * pi)) ** (1 / 3)
f = (np.arange(160) + 0.5) / 160 * 1.3 - 0.65
r2 = f[:, None, None]**2 + f[None, :, None]**2 + f[None, None, :]**2
ball_sum = np.sum(1 / r2[r2 < radius**2]) * (1.3 / 160) ** 3
assert abs(ball_sum / gamma_sphere - 1) < 0.01  # first-order grid error

# radial identity: integral of 1/q^2 = integral of boundary radius over angles
cos_t = (np.arange(600) + 0.5) / 600 * 2 - 1
phi = (np.arange(1200) + 0.5) / 1200 * 2 * pi
sin_t = np.sqrt(1 - cos_t**2)
largest = np.maximum(np.abs(cos_t)[:, None], sin_t[:, None]
                     * np.maximum(abs(np.cos(phi)), abs(np.sin(phi))))
radial_cube = 4 * pi * np.mean(0.5 / largest)
assert abs(radial_cube / gamma_cube - 1) < 1e-4


# ---------- full constant of the punctured lattice sum ----------
def full_constant(basis, alpha):
    i = np.arange(-13, 14)
    grid = np.stack(np.meshgrid(i, i, i, indexing="ij"), -1).reshape(-1, 3)
    q2 = np.sum((grid @ basis) ** 2, axis=1)
    q2 = q2[q2 > 1e-9]
    return (2 * pi**1.5 / np.sqrt(alpha)
            - np.sum(np.exp(-alpha * q2) / q2) + alpha)


zeta_cubic = full_constant(cubic, 0.3)
zeta_bcc = full_constant(bcc, 0.3)
assert abs(zeta_cubic - full_constant(cubic, 0.22)) < 1e-8
assert abs(zeta_bcc - full_constant(bcc, 0.22)) < 1e-8


def midpoint_errors(m):
    """Sum over cubic cells 0 < max|n_i| <= m of (integral - midpoint)."""
    x, w = np.polynomial.legendre.leggauss(6)
    x, w = x / 2, w / 2
    i = np.arange(-m, m + 1)
    n2 = (i[:, None, None]**2 + i[None, :, None]**2 + i[None, None, :]**2)
    integral = np.zeros(n2.shape)
    for a, b, c in itertools.product(range(6), repeat=3):
        integral += w[a] * w[b] * w[c] / (
            (i + x[a])[:, None, None]**2 + (i + x[b])[None, :, None]**2
            + (i + x[c])[None, None, :]**2)
    keep = n2 > 0
    return np.sum(integral[keep] - 1 / n2[keep])


near_error = midpoint_errors(1)
# the sum over cells has a tail proportional to 1/(m + 1/2)
other_cells = (12.5 * midpoint_errors(12) - 6.5 * midpoint_errors(6)) / 6
assert abs(other_cells - (zeta_cubic - gamma_cube)) < 2e-3

# ---------- exciton of a simple-cubic two-band model ----------
a, mass, eps = 5.0, 0.5, 6.0
hop = hbar2_over_me / (2 * mass * a**2)


def screened_interaction(n):
    """Lattice form of 4 pi kappa/(eps q^2) on the mesh; zero at q = 0."""
    s = 2 - 2 * np.cos(2 * pi * np.arange(n) / n)
    s = s[:, None, None] + s[None, :, None] + s[None, None, :]
    w = np.zeros_like(s)
    w[s > 1e-12] = 4 * pi * kappa * a**2 / (eps * s[s > 1e-12])
    return w


def lowest_energy(potential, periodic):
    n = potential.shape[0]
    one = diags([-hop, 2 * hop, -hop], [-1, 0, 1], shape=(n, n)).tolil()
    if periodic:
        one[0, n - 1] = one[n - 1, 0] = -hop
    one, unit = one.tocsr(), identity(n, format="csr")
    h = (kron(kron(one, unit), unit) + kron(kron(unit, one), unit)
         + kron(kron(unit, unit), one) + diags(potential.ravel()))
    return eigsh(h.tocsr(), k=1, which="SA", ncv=40, v0=np.ones(n**3),
                 return_eigenvectors=False)[0]


def mesh_energy(n):
    u = -np.fft.ifftn(screened_interaction(n)).real / a**3
    return lowest_energy(u, True)


def shift(gamma, n):
    return gamma * kappa / (pi * eps) * (n**3 * a**3) ** (-1 / 3)


# explicit k-space matrix, with the cell average on its diagonal
n = 6
idx = np.array(list(itertools.product(range(n), repeat=3)))
d = (idx[:, None, :] - idx[None, :, :]) % n
h_k = -screened_interaction(n)[d[..., 0], d[..., 1], d[..., 2]] / (n * a) ** 3
cell_volume = (2 * pi / (n * a)) ** 3
average_inverse_q2 = check_cube * cell_volume ** (-2 / 3)
diagonal = -4 * pi * kappa / eps * average_inverse_q2 / (n * a) ** 3
kinetic = 2 * hop * np.sum(1 - np.cos(2 * pi * idx / n), axis=1)
h_k += np.diag(kinetic + diagonal)
dense_energy = np.linalg.eigvalsh(h_k)[0]
# tolerance: accuracy of the volume average used on the diagonal
assert abs(dense_energy - (mesh_energy(n) - shift(gamma_cube, n))) < 1e-4

# infinite-mesh limit: lattice Coulomb potential from Bessel integrals
half, t_max = 15, 1e7
x, w = np.polynomial.legendre.leggauss(240)
lo, hi = -30.0, np.log(t_max)
t = np.exp(lo + (hi - lo) * (x + 1) / 2)
w = w * (hi - lo) / 2 * t
bessel = ive(np.arange(half + 1)[:, None], 2 * t[None, :])
pair = (bessel[:, None, :] * bessel[None, :, :] * w).reshape(-1, t.size)
green = (pair @ bessel.T).reshape(half + 1, half + 1, half + 1)
green += 2 * (4 * pi) ** -1.5 / np.sqrt(t_max)  # analytic large-t tail
# lattice Poisson equation at the origin: 6 G(0) - 6 G(1) = 1
assert abs(6 * (green[0, 0, 0] - green[1, 0, 0]) - 1) < 1e-7
site = np.abs(np.arange(-half, half + 1))
u_inf = -4 * pi * kappa / (eps * a) * green[np.ix_(site, site, site)]
e_inf = lowest_energy(u_inf, False)

meshes = (16, 20, 24, 32)
raw = {n: mesh_energy(n) for n in meshes}
err_raw = {n: raw[n] - e_inf for n in meshes}
err_sphere = {n: err_raw[n] - shift(gamma_sphere, n) for n in meshes}
err_cube = {n: err_raw[n] - shift(gamma_cube, n) for n in meshes}
err_full = {n: err_raw[n] - shift(zeta_cubic, n) for n in meshes}


def order(err):
    """Power p in error ~ n^-p between n = 20 and n = 32."""
    return np.log(abs(err[20] / err[32])) / np.log(32 / 20)


assert abs(order(err_raw) - 1) < 0.03
assert abs(order(err_cube) - 1) < 0.1
assert abs(order(err_full) - 3) < 0.15
predicted = shift(zeta_cubic - gamma_cube, 32)
assert abs(err_cube[32] / predicted - 1) < 0.03

# ---------- output ----------
print(f"kappa = {kappa:.5f} eV angstrom")
print(f"log slope, band-diagonal element: {slope_head:.4f}")
print(f"log slope, odd interband overlap: {slope_interband:.4f}")
print(f"gamma sphere = {gamma_sphere:.5f}")
print(f"gamma cube, faces = {gamma_cube:.5f}")
print(f"gamma cube, volume average = {check_cube:.5f}")
print(f"gamma cube, radial integral = {radial_cube:.5f}")
print(f"gamma truncated octahedron, faces = {gamma_octa:.5f}")
print(f"gamma truncated octahedron, volume = {check_octa:.5f}")
print(f"gamma fcc parallelepiped, faces = {gamma_para:.5f}")
print(f"gamma fcc parallelepiped, volume = {check_para:.5f}")
for name, g in (("cube", gamma_cube), ("truncated octahedron", gamma_octa),
                ("fcc parallelepiped", gamma_para)):
    print(f"sphere exceeds {name} by {100*(gamma_sphere/g-1):.2f} %")
print(f"zeta simple cubic = {zeta_cubic:.5f}")
print(f"zeta fcc crystal = {zeta_bcc:.5f}")
print(f"gamma/zeta, cube = {gamma_cube/zeta_cubic:.4f}")
print(f"gamma/zeta, truncated octahedron = {gamma_octa/zeta_bcc:.4f}")
print(f"zeta - gamma, cube = {zeta_cubic-gamma_cube:.5f}")
print(f"midpoint errors, all other cells = {other_cells:.5f}")
print(f"midpoint errors, 26 nearest cells = {near_error:.5f}")
print(f"model: a = {a:.1f} angstrom, mass = {mass:.1f} m_e, eps = {eps:.1f}")
print(f"hbar^2/(2 mu a^2) = {hop:.5f} eV")
print(f"exciton energy from gap, infinite mesh = {e_inf:.5f} eV")
for n in meshes:
    print(f"n = {n}, N_k = {n**3}: shifts in eV: sphere "
          f"{shift(gamma_sphere, n):.5f}, cube {shift(gamma_cube, n):.5f}, "
          f"full {shift(zeta_cubic, n):.5f}")
    print(f"  exciton energy, singular element zero = {raw[n]:.5f} eV")
    print(f"  errors in eV: zero {err_raw[n]:.5f}, sphere "
          f"{err_sphere[n]:.5f}, cube {err_cube[n]:.5f}, "
          f"full {err_full[n]:.6f}")
q0 = (6 * pi**2 / (16**3 * a**3)) ** (1 / 3)
print(f"sphere radius q0 at n = 16: {q0:.5f} 1/angstrom")
print(f"predicted cube error at n = 32: {predicted:.5f} eV")
print(f"error order in 1/n: zero {order(err_raw):.3f}, "
      f"cube {order(err_cube):.3f}, full {order(err_full):.3f}")
print("verified")
```

Running it gives:

```
kappa = 14.39965 eV angstrom
log slope, band-diagonal element: -2.0000
log slope, odd interband overlap: 1.0024
gamma sphere = 7.79555
gamma cube, faces = 7.67412
gamma cube, volume average = 7.67375
gamma cube, radial integral = 7.67412
gamma truncated octahedron, faces = 7.76290
gamma truncated octahedron, volume = 7.76283
gamma fcc parallelepiped, faces = 7.41832
gamma fcc parallelepiped, volume = 7.41792
sphere exceeds cube by 1.58 %
sphere exceeds truncated octahedron by 0.42 %
sphere exceeds fcc parallelepiped by 5.09 %
zeta simple cubic = 8.91363
zeta fcc crystal = 9.07381
gamma/zeta, cube = 0.8609
gamma/zeta, truncated octahedron = 0.8555
zeta - gamma, cube = 1.23951
midpoint errors, all other cells = 1.23923
midpoint errors, 26 nearest cells = 0.68155
model: a = 5.0 angstrom, mass = 0.5 m_e, eps = 6.0
hbar^2/(2 mu a^2) = 0.30480 eV
exciton energy from gap, infinite mesh = -0.31436 eV
n = 16, N_k = 4096: shifts in eV: sphere 0.07444, cube 0.07328, full 0.08512
  exciton energy, singular element zero = -0.22971 eV
  errors in eV: zero 0.08465, sphere 0.01021, cube 0.01137, full -0.000464
n = 20, N_k = 8000: shifts in eV: sphere 0.05955, cube 0.05862, full 0.06809
  exciton energy, singular element zero = -0.24650 eV
  errors in eV: zero 0.06786, sphere 0.00831, cube 0.00923, full -0.000236
n = 24, N_k = 13824: shifts in eV: sphere 0.04963, cube 0.04885, full 0.05674
  exciton energy, singular element zero = -0.25775 eV
  errors in eV: zero 0.05661, sphere 0.00698, cube 0.00775, full -0.000136
n = 32, N_k = 32768: shifts in eV: sphere 0.03722, cube 0.03664, full 0.04256
  exciton energy, singular element zero = -0.27186 eV
  errors in eV: zero 0.04250, sphere 0.00528, cube 0.00586, full -0.000058
sphere radius q0 at n = 16: 0.04872 1/angstrom
predicted cube error at n = 32: 0.00592 eV
error order in 1/n: zero 0.995, cube 0.967, full 3.005
verified
```
